**Point-and-shoot multipole-to-local translation: factorisation, cost and truncation bound**

For sources within radius a of the origin and targets within radius b of a centre at distance R > a + b, the multipole-to-local map K truncated at orders l, j ≤ p equals D T D†, where D is the Wigner rotation taking the z axis to the translation direction and T is the axial translation, diagonal in m. The program asserts that the formulas for K, T and D, and the dense and axial zero patterns of K, agree with projections of the defining functions by sphere quadrature, that the recursively built d matrix at l = 60 agrees with a matrix exponential, and that the direct and factorised maps agree on all 316 cubic offsets. An instrumented number type counts (p+1)⁴ multiplications for the direct map and (p+1)(10p²+26p+15)/3 for the factorised one, in runs whose outputs are compared. It asserts that each block term matches Laplace's integral, that random pair errors stay below the sharp bound E_p (the sum of binom(l+j,l) a^l b^j/R^(l+j+1) over omitted orders), that collinear pairs attain E_p and exceed the one-term bound, that E_p lies below the geometric bound G_p = [(a/(R−b))^(p+1) + (b/(R−a))^(p+1)]/(R−a−b), and that the error grows with p for a = b = 0.6R. The output gives every stage at p = 1 for five model charges in Rydberg units, whose exact energy is 0.495814 Ry. At p = 20 the error is 1.5×10⁻⁷ Ry against a sharp bound of 5.1×10⁻⁵ Ry, with 31745 multiplications in place of 194481.

## Program and output

```python
# Point-and-shoot multipole-to-local translation (Rydberg units: bohr, e, e^2 = 2).
# C_lm Racah harmonics, S_lm = r^l C_lm, N_lm = sqrt((l+m)!(l-m)!).
# Sources q at t (|t|<=a), targets at R+s (|s|<=b), a+b<R, M_lm = sum q conj S_lm(t),
# phi = sum L_jk S_jk(s), truncation l,j<=p.  Claims: L = K M = D T D^+ M, with D the
# Wigner rotation z -> R/|R| and T^m_jl = (-1)^(j+m)(l+j)!/(N_lm N_jm R^(l+j+1));
# cost (p+1)(10p^2+26p+15)/3 against (p+1)^4; pair error <= E_p (attained) <= G_p.
import math, itertools
from fractions import Fraction
import numpy as np, mpmath as mp
from scipy.linalg import expm, block_diag
from scipy.constants import physical_constants

rng = np.random.default_rng(7)
fact = np.array([float(math.factorial(i)) for i in range(171)])
sf = np.sqrt(fact)

def lm(p):
    l = np.array([l for l in range(p+1) for m in range(-l, l+1)])
    m = np.array([m for l in range(p+1) for m in range(-l, l+1)])
    return l, m

def solid(pts, L):  # S_lm at index l*l+l+m
    pts = np.atleast_2d(np.asarray(pts, float))
    x, y, z = pts.T
    r2 = x*x + y*y + z*z
    S = np.zeros((len(pts), (L+1)**2), complex)
    S[:, 0] = 1
    for l in range(1, L+1):
        S[:, l*l+2*l] = -math.sqrt((2*l-1)/(2*l))*(x+1j*y)*S[:, l*l-1]
        for m in range(l):
            v = (2*l-1)*z*S[:, l*l-l+m]
            if m <= l-2:
                v = v - math.sqrt((l-1)**2-m*m)*r2*S[:, (l-2)*(l-1)+m]
            S[:, l*l+l+m] = v/math.sqrt(l*l-m*m)
        for m in range(1, l+1):
            S[:, l*l+l-m] = (-1)**m*np.conj(S[:, l*l+l+m])
    return S

def wigner_d(p, beta):  # spin-1/2 coupling recursion, index = j+m
    c, s = math.cos(beta/2), math.sin(beta/2)
    d = np.ones((1, 1)); out = [d]
    for n in range(1, 2*p+1):
        i = np.arange(n+1)
        up, dn = np.sqrt(i/n)[1:], np.sqrt((n-i)/n)[:-1]
        new = np.zeros((n+1, n+1))
        new[1:, 1:] += c*np.outer(up, up)*d
        new[1:, :-1] -= s*np.outer(up, dn)*d
        new[:-1, 1:] += s*np.outer(dn, up)*d
        new[:-1, :-1] += c*np.outer(dn, dn)*d
        d = new
        if n % 2 == 0:
            out.append(d)
    return out

def polar(Rv):
    return float(np.linalg.norm(Rv)), math.atan2(Rv[1], Rv[0]), math.atan2(math.hypot(Rv[0], Rv[1]), Rv[2])

def kernel(Rv, p):
    R = polar(Rv)[0]; l, m = lm(p); N = sf[l+m]*sf[l-m]
    n = l[None, :] + l[:, None]; mu = m[None, :] - m[:, None]
    C = solid(np.asarray(Rv)/R, 2*p)[0]
    return ((-1.0)**(l+m))[:, None]*sf[n+mu]*sf[n-mu]*C[n*n+n+mu]/R**(n+1)/np.outer(N, N)

def axial(m, p, R):
    ls = np.arange(abs(m), p+1); N = sf[ls+m]*sf[ls-m]; n = ls[:, None] + ls[None, :]
    return ((-1.0)**(ls+m))[:, None]*fact[n]/np.outer(N, N)/R**(n+1)

class Counted:  # complex number that tallies its multiplications
    tally = 0
    def __init__(self, v): self.v = v
    def __add__(self, o): return Counted(self.v + o.v)
    def __mul__(self, c):
        Counted.tally += 1
        return Counted(self.v*c)

def matvec(A, v):
    if v.dtype != object:
        return A @ v
    out = np.empty(A.shape[0], dtype=object)
    for i, row in enumerate(A.tolist()):
        acc = Counted(0j)
        for c, x in zip(row, v):
            acc = acc + x*c
        out[i] = acc
    return out

def diag(ph, v):
    if v.dtype != object:
        return ph.reshape((-1,) + (1,)*(v.ndim-1))*v
    out = np.empty(len(v), dtype=object)
    for i, c in enumerate(ph.tolist()):
        out[i] = v[i]*c
    return out

def shoot(M, Rv, p):  # returns M', L', L
    R, al, be = polar(Rv); d = wigner_d(p, be); ph = np.exp(1j*lm(p)[1]*al)
    X = diag(ph, M)
    Mr, Lr, Y = np.empty_like(X), np.empty_like(X), np.empty_like(X)
    for l in range(p+1):
        Mr[l*l:(l+1)**2] = matvec(d[l].T, X[l*l:(l+1)**2])
    for m in range(-p, p+1):
        ls = np.arange(abs(m), p+1); idx = ls*ls + ls + m
        Lr[idx] = matvec(axial(m, p, R), Mr[idx])
    for l in range(p+1):
        Y[l*l:(l+1)**2] = matvec(d[l], Lr[l*l:(l+1)**2])
    return Mr, Lr, diag(np.conj(ph), Y)

def counts(M, Rv, p):
    v = np.empty(len(M), dtype=object)
    for i, x in enumerate(M):
        v[i] = Counted(complex(x))
    Counted.tally = 0; A = matvec(kernel(Rv, p), v); nd = Counted.tally
    Counted.tally = 0; B = shoot(v, Rv, p)[2]; ns = Counted.tally
    A = np.array([x.v for x in A]); B = np.array([x.v for x in B])
    assert np.abs(A-B).max() < 1e-11*np.abs(A).max()
    assert nd == (p+1)**4 and 3*ns == (p+1)*(10*p*p+26*p+15)
    return nd, ns

term = lambda l, j, a, b, R: math.comb(l+j, l)*(a/R)**l*(b/R)**j/R
sharp = lambda p, a, b, R: 1/(R-a-b) - sum(term(l, j, a, b, R) for l in range(p+1) for j in range(p+1))
geom = lambda p, a, b, R: ((a/(R-b))**(p+1) + (b/(R-a))**(p+1))/(R-a-b)

def pair_err(t, s, Rv, p):
    t, s = np.atleast_2d(t), np.atleast_2d(s)
    approx = solid(s, p) @ shoot(np.conj(solid(t, p)).T, Rv, p)[2]
    return np.abs(approx - 1/np.linalg.norm(Rv + s[:, None, :] - t[None, :, :], axis=2))

def unit(n):
    v = rng.normal(size=(n, 3))
    return v/np.linalg.norm(v, axis=1)[:, None]

# harmonics and their near-axis form
th, fi = 1.1, 0.7
S = solid([math.sin(th)*math.cos(fi), math.sin(th)*math.sin(fi), math.cos(th)], 12)[0]
for l, m in [(1, 1), (1, -1), (2, -1), (5, 3), (9, -4), (12, 0), (12, 11)]:
    assert abs(S[l*l+l+m] - math.sqrt(4*math.pi/(2*l+1))*complex(mp.spherharm(l, m, th, fi))) < 1e-12
S = solid([1e-4, 0, 1], 6)[0]
for l in range(7):
    for m in range(l+1):
        alm = (-1)**m*sf[l+m]/sf[l-m]/(2**m*fact[m])
        assert abs(S[l*l+l+m]/1e-4**m/alm - 1) < 1e-6  # correction is O(rho^2 l^2)

# translation and rotation matrices by projection on a sphere
xg, wg = np.polynomial.legendre.leggauss(40); fg = 2*np.pi*np.arange(80)/80
ct, ff = [g.ravel() for g in np.meshgrid(xg, fg, indexing="ij")]
wt = np.repeat(wg, 80)/160  # weights of the spherical average
sph = np.c_[np.sqrt(1-ct**2)*np.cos(ff), np.sqrt(1-ct**2)*np.sin(ff), ct]
p = 5; l5, m5 = lm(p)
proj = (2*l5+1)[:, None]*np.conj(solid(sph, p)).T*wt
def kernel_quad(Rv, rad=1.5):
    pts = Rv + rad*sph; r = np.linalg.norm(pts, axis=1)[:, None]
    return (proj @ (solid(pts, p)/r**(2*l5+1)))/(rad**l5)[:, None]
Rg = np.array([3.1, 1.7, 2.9]); Rn, al, be = polar(Rg)
scale = Rn**(l5[:, None]+l5[None, :]+1)
Kq, Kz = kernel_quad(Rg)*scale, kernel_quad(np.array([0, 0, Rn]))*scale
assert np.abs(Kq - kernel(Rg, p)*scale).max() < 1e-9
assert np.abs(Kq - shoot(np.eye(36, dtype=complex), Rg, p)[2]*scale).max() < 1e-9
nz_gen, nz_ax = int((np.abs(Kq) > 1e-8).sum()), int((np.abs(Kz) > 1e-8).sum())
assert nz_gen == (p+1)**4 and 3*nz_ax == (p+1)*(2*p*p+4*p+3)
for m in range(-p, p+1):
    ix = np.where(m5 == m)[0]
    assert np.abs(Kz[np.ix_(ix, ix)] - axial(m, p, 1.0)).max() < 1e-9
Rz = np.array([[math.cos(al), -math.sin(al), 0], [math.sin(al), math.cos(al), 0], [0, 0, 1]])
Ry = np.array([[math.cos(be), 0, math.sin(be)], [0, 1, 0], [-math.sin(be), 0, math.cos(be)]])
assert np.allclose(Rz @ Ry @ np.array([0, 0, Rn]), Rg)
Dq = proj @ solid(sph @ (Rz @ Ry), p)
assert np.abs(Dq - np.exp(-1j*m5*al)[:, None]*block_diag(*wigner_d(p, be))).max() < 1e-12
mm = np.arange(-60, 60); Jp = np.diag(np.sqrt((60.0-mm)*(61.0+mm)), -1)
d60 = wigner_d(60, be)[60]
e_exp = np.abs(d60 - expm(-be*(Jp-Jp.T)/2)).max(); e_ort = np.abs(d60 @ d60.T - np.eye(121)).max()
assert e_exp < 1e-11 and e_ort < 1e-12

# all offsets of the cubic interaction list
offs = [o for o in itertools.product(range(-3, 4), repeat=3) if max(map(abs, o)) >= 2]
betas = {(int(np.sign(o[2])), Fraction(o[2]**2, sum(c*c for c in o))) for o in offs}
Mt = np.conj(solid(rng.uniform(-1, 1, (5, 3)), 6)).T @ rng.normal(size=5)
worst = 0
for o in offs:
    A = kernel(2.0*np.array(o), 6) @ Mt
    worst = max(worst, np.abs(A - shoot(Mt, 2.0*np.array(o), 6)[2]).max()/np.abs(A).max())
assert worst < 1e-12

# homogeneous terms: kernel blocks against the Laplace integral, and their bound
a, b, R = 1.2, 1.9, 4.0
K = kernel(np.array([0, 0, R]), 8); w = np.c_[1j*np.cos(fg), 1j*np.sin(fg), np.ones(80)]
for t, s in zip(a*unit(6), b*unit(6)):
    St, Ss = np.conj(solid(t, 8)[0]), solid(s, 8)[0]
    for l in range(9):
        for j in range(9):
            blk = Ss[j*j:(j+1)**2] @ K[j*j:(j+1)**2, l*l:(l+1)**2] @ St[l*l:(l+1)**2]
            lap = math.comb(l+j, l)*np.mean((w @ t)**l*(-(w @ s))**j)/R**(l+j+1)
            assert abs(blk-lap) < 1e-11*term(l, j, a, b, R)
            assert abs(blk) <= term(l, j, a, b, R)*(1+1e-11)

# truncation bound: random, collinear, corner identity, one-term failure, divergence
for a, b, R in [(1.2, 1.9, 4.0), (math.sqrt(3), math.sqrt(3), 4.0), (2.5, 0.6, 5.0)]:
    for p in (1, 4, 10, 20):
        E, G = sharp(p, a, b, R), geom(p, a, b, R)
        assert E < G
        for n in unit(3):
            assert pair_err(a*unit(40), b*unit(40), R*n, p).max() <= E + 1e-12
            ec = pair_err(a*n, -b*n, R*n, p)[0, 0]
            assert abs(ec-E) < 1e-11
            assert ec > (a/(R-b))**(p+1)/(R-a-b)
a, b, R = 1.2, 1.9, 4.0
corner = sum(term(l, j, a, b, R) for l in range(5, 200) for j in range(5, 200))
assert abs(geom(4, a, b, R) - sharp(4, a, b, R) - corner) < 1e-12
n = unit(1)[0]; div = [pair_err(0.6*n, -0.6*n, n, p)[0, 0] for p in (5, 10, 20)]
assert div[0] < div[1] < div[2] and div[2] > 100*div[0]

print(f"p=5 nonzero kernel entries: generic {nz_gen}, axial {nz_ax}")
print(f"d^60: vs expm {e_exp:.1e}, orthogonality {e_ort:.1e}")
print(f"offsets {len(offs)}, distinct beta {len(betas)}, max rel diff p=6 {worst:.1e}")
print("a=b=0.6,R=1 bohr error p=5,10,20 (e/bohr):", *[f"{x:.4g}" for x in div])

# worked example
ts = np.array([[1, 1, 1], [-0.5, 0.5, 0], [0, -1, 0.5]]); q = np.array([1., -1., 1.])
ss = np.array([[-1, -1, -1], [0.5, 0, 0.5]]); Q = np.array([1., -1.])
Rv = np.array([4., 2., 2.]); R, al, be = polar(Rv); a = b = math.sqrt(3)
for c, x in zip(q, ts): print(f"source q={c:+.0f} e at t={x.tolist()} bohr")
for c, x in zip(Q, ss): print(f"target Q={c:+.0f} e at s={x.tolist()} bohr")
print(f"R={Rv.tolist()} bohr, |R|={R:.6f} bohr, a=b={a:.6f} bohr")
print(f"alpha={al:.6f} rad, beta={be:.6f} rad")
print(f"cos,sin alpha={math.cos(al):.6f},{math.sin(al):.6f}; beta={math.cos(be):.6f},{math.sin(be):.6f}")
Eex = 2*Q @ (1/np.linalg.norm(Rv + ss[:, None, :] - ts[None, :, :], axis=2)) @ q
eV = physical_constants["Rydberg constant times hc in eV"][0]
print(f"exact energy {Eex:.8f} Ry = {Eex*eV:.6f} eV")
for m, row in zip((-1, 0, 1), wigner_d(1, be)[1]):
    print(f"d^1 row m'={m:+d} (m=-1,0,1):", *[f"{x:+.6f}" for x in row])
T0 = axial(0, 1, R)
print("T^0 jl=00,01,10,11 (bohr^-(l+j+1)):", *[f"{x:+.6f}" for x in T0.ravel()])
print(f"T^1 jl=11: {axial(1, 1, R)[0, 0]:+.6f} bohr^-3")
cf = lambda z: f"{z.real:+.6f}{z.imag:+.6f}i"
M = np.conj(solid(ts, 1)).T @ q; Mr, Lr, L = shoot(M, Rv, 1); W = Q @ solid(ss, 1)
print("p=1 stages; M,M',W=sum Q S in e bohr^l; L',L in e/bohr^(l+1)")
for l, m in [(0, 0), (1, 0), (1, 1)]:
    i = l*l + l + m
    print(f"({l},{m}) M={cf(M[i])} M'={cf(Mr[i])} W={cf(W[i])}")
    print(f"({l},{m}) L'={cf(Lr[i])} L={cf(L[i])}")
pref = 2*np.abs(q).sum()*np.abs(Q).sum()
print(f"e^2 sum|q| sum|Q| = {pref:.0f} Ry bohr; R-a-b={R-a-b:.6f} bohr; a/(R-b)={a/(R-b):.6f}")
print("p  E_p-trunc(Ry)  error(Ry)  sharp(Ry)  geom(Ry)  n_direct  n_shoot")
cheaper = []
for p in (1, 2, 3, 5, 10, 15, 20):
    M = np.conj(solid(ts, p)).T @ q
    E = 2*(Q @ solid(ss, p) @ shoot(M, Rv, p)[2])
    assert abs(E.imag) < 1e-12
    err, Es, Gs = abs(E.real-Eex), pref*sharp(p, a, b, R), pref*geom(p, a, b, R)
    assert err <= Es < Gs
    nd, ns = counts(M, Rv, p)
    if ns < nd: cheaper.append(p)
    print(f"{p} {E.real:.8f} {err:.3e} {Es:.3e} {Gs:.3e} {nd} {ns}")
assert cheaper == [3, 5, 10, 15, 20]
print(f"p=20: error {err*eV:.3e} eV, count ratio {nd/ns:.3f}, sharp/geom {Es/Gs:.4f}")
print(f"p=20: d-table terms {sum(4*n*n for n in range(1, 41))}")
print(f"first p with fewer multiplications: {cheaper[0]}")
for RR in (R, 4.0):
    p = next(p for p in range(200) if geom(p, a, b, RR)*(RR-a-b) <= 1e-6)
    nd, ns = (p+1)**4, (p+1)*(10*p*p+26*p+15)//3
    print(f"R={RR:.4f} bohr: ratio {a/(RR-b):.6f}, (R-a-b)G<=1e-6 at p={p}")
    print(f"  counts direct {nd}, shoot {ns}, ratio {nd/ns:.2f}")
print("checks complete")
```

Running it gives:

```
p=5 nonzero kernel entries: generic 1296, axial 146
d^60: vs expm 7.0e-15, orthogonality 5.8e-15
offsets 316, distinct beta 49, max rel diff p=6 9.6e-16
a=b=0.6,R=1 bohr error p=5,10,20 (e/bohr): 18.08 140.8 4804
source q=+1 e at t=[1.0, 1.0, 1.0] bohr
source q=-1 e at t=[-0.5, 0.5, 0.0] bohr
source q=+1 e at t=[0.0, -1.0, 0.5] bohr
target Q=+1 e at s=[-1.0, -1.0, -1.0] bohr
target Q=-1 e at s=[0.5, 0.0, 0.5] bohr
R=[4.0, 2.0, 2.0] bohr, |R|=4.898979 bohr, a=b=1.732051 bohr
alpha=0.463648 rad, beta=1.150262 rad
cos,sin alpha=0.894427,0.447214; beta=0.408248,0.912871
exact energy 0.49581408 Ry = 6.745894 eV
d^1 row m'=-1 (m=-1,0,1): +0.704124 +0.645497 +0.295876
d^1 row m'=+0 (m=-1,0,1): -0.645497 +0.408248 +0.645497
d^1 row m'=+1 (m=-1,0,1): +0.295876 -0.645497 +0.704124
T^0 jl=00,01,10,11 (bohr^-(l+j+1)): +0.204124 +0.041667 -0.041667 -0.017010
T^1 jl=11: +0.008505 bohr^-3
p=1 stages; M,M',W=sum Q S in e bohr^l; L',L in e/bohr^(l+1)
(0,0) M=+1.000000+0.000000i M'=+1.000000+0.000000i W=+0.000000+0.000000i
(0,0) L'=+0.272166+0.000000i L=+0.272166+0.000000i
(1,0) M=+1.500000+0.000000i M'=+1.632993+0.000000i W=-1.500000+0.000000i
(1,0) L'=-0.069444+0.000000i L=-0.021263+0.000000i
(1,1) M=-1.060660-0.353553i M'=+0.645497-0.790569i W=+1.060660+0.707107i
(1,1) L'=+0.005490-0.006724i L=+0.039091-0.027063i
e^2 sum|q| sum|Q| = 12 Ry bohr; R-a-b=1.434878 bohr; a/(R-b)=0.546918
p  E_p-trunc(Ry)  error(Ry)  sharp(Ry)  geom(Ry)  n_direct  n_shoot
1 0.30618622 1.896e-01 3.569e+00 5.003e+00 16 34
2 0.44069826 5.512e-02 2.078e+00 2.736e+00 81 107
3 0.50313512 7.321e-03 1.189e+00 1.497e+00 256 244
5 0.51170174 1.589e-02 3.784e-01 4.476e-01 1296 790
10 0.49543625 3.778e-04 2.010e-02 2.190e-02 14641 4675
15 0.49581884 4.760e-06 1.022e-03 1.072e-03 65536 14160
20 0.49581423 1.525e-07 5.104e-05 5.245e-05 194481 31745
p=20: error 2.074e-06 eV, count ratio 6.126, sharp/geom 0.9732
p=20: d-table terms 88560
first p with fewer multiplications: 3
R=4.8990 bohr: ratio 0.546918, (R-a-b)G<=1e-6 at p=24
  counts direct 390625, shoot 53325, ratio 7.33
R=4.0000 bohr: ratio 0.763708, (R-a-b)G<=1e-6 at p=53
  counts direct 8503056, shoot 530694, ratio 16.02
checks complete
```
